MOMENTS, QUANTILES AND HAZARD OF THE WEIBULL LAW

STATEMENT

Let the time to failure T of a unit be a random variable with the distribution function

F(t) = P(T ≤ t) = 1 − exp[−(t/η)^β], t ≥ 0, (1)

where the scale η > 0 is a time and the shape β > 0 is a pure number. Then the following results hold.

Moments. For every real r > −β,

E[T^r] = η^r Γ(1 + r/β). (2)

In particular, the mean and the variance are

E[T] = η Γ(1 + 1/β), (3)

Var(T) = η² [Γ(1 + 2/β) − Γ(1 + 1/β)²]. (4)

Quantiles. The time t_p by which a fraction p of the units has failed, 0 < p < 1, is

t_p = η [−ln(1 − p)]^(1/β). (5)

Hazard. The failure rate among the units still alive at time t > 0 is

h(t) = (β/η)(t/η)^(β−1). (6)

It falls with time for β < 1, is constant for β = 1 and rises for β > 1.

Logarithm of the lifetime. With γ denoting Euler's constant and t₀ an arbitrary fixed unit of time,

E[ln(T/t₀)] = ln(η/t₀) − γ/β, (7)

SD[ln(T/t₀)] = π/(β√6). (8)

Two corollaries concern the weight of long lifetimes in the mean and the effect of a screen.

Share of the mean. The units that live longer than t contribute to the mean the share

S(t) = E[T; T > t]/E[T] = Γ(1 + 1/β, (t/η)^β)/Γ(1 + 1/β). (9)

Screening. Among units that have survived a time t_s, the fraction that fails during the next time t at the same stress is

F(t | t_s) = 1 − exp{(t_s/η)^β − [(t_s + t)/η]^β}. (10)

For β < 1, t_s > 0 and t > 0 this fraction is smaller than F(t), the fraction of fresh units that fails within t.

CONVENTIONS

P denotes a probability, E an expectation, Var a variance and SD a standard deviation, the positive square root of the variance. The notation E[T; T > t] means the expectation of the variable that equals T when T > t and zero otherwise. The logarithm ln is natural. The gamma function and the upper incomplete gamma function are

Γ(z) = ∫₀^∞ v^(z−1) e^(−v) dv, z > 0,

Γ(z, a) = ∫ₐ^∞ v^(z−1) e^(−v) dv, z > 0, a ≥ 0.

Stress conditions are constant in time, so that η and β are constants. The survival function is R(t) = 1 − F(t) = exp[−(t/η)^β].

PROOFS

Step 1. Reduction to a unit exponential variable.

Define the pure number U = (T/η)^β. The map from T to U is strictly increasing on the positive axis, because β > 0. Hence, for u ≥ 0, the event U > u is the same as the event T > η u^(1/β), and (1) gives

P(U > u) = exp[−(η u^(1/β)/η)^β] = e^(−u).

Differentiating 1 − e^(−u) shows that U has the probability density e^(−u) for u > 0. The lifetime is recovered from it by

T = η U^(1/β). (11)

Every expectation of a function of T can therefore be written as an integral over u with the weight e^(−u).

Step 2. Moments.

Raising (11) to the power r and taking the expectation gives

E[T^r] = η^r ∫₀^∞ u^(r/β) e^(−u) du.

At large u the exponential makes the integral converge for any power. Near u = 0 the integrand behaves as u^(r/β), which is integrable when r/β > −1, that is, when r > −β. Comparison with the definition of Γ, with z − 1 = r/β, proves (2).

Setting r = 1 gives (3). Setting r = 2 gives E[T²] = η² Γ(1 + 2/β). The variance follows from its definition after expansion of the square:

Var(T) = E[(T − E[T])²] = E[T²] − 2E[T]E[T] + E[T]² = E[T²] − E[T]².

Inserting the two moments gives (4). Both are finite for every β > 0, since r = 1 and r = 2 satisfy r > −β.

The ratio of standard deviation to mean is

SD(T)/E[T] = √[Γ(1 + 2/β)/Γ(1 + 1/β)² − 1],

from which η has cancelled. The shape parameter alone fixes the relative spread.

Step 3. Quantiles.

The function F is continuous and strictly increasing for t ≥ 0, with F(0) = 0 and F(t) → 1 as t → ∞. The equation F(t_p) = p therefore has one solution for each p between 0 and 1. It is found by the steps

exp[−(t_p/η)^β] = 1 − p,

(t_p/η)^β = −ln(1 − p),

t_p = η [−ln(1 − p)]^(1/β).

The second line is permitted because 1 − p is positive, and the third because −ln(1 − p) is positive. This proves (5).

Three consequences follow. First, p = 1/2 gives the median η (ln 2)^(1/β). Second, p = 1 − 1/e gives t_p = η for every β, which identifies η as the time by which the fraction 1 − 1/e has failed. Third, −ln(1 − p)/p → 1 as p → 0, so that

t_p/(η p^(1/β)) → 1 as p → 0.

In this limit a tenfold reduction of the permitted failed fraction divides the permitted time by 10^(1/β). A smaller β makes this factor larger.

Taking the logarithm of the second line, with t in place of t_p and F(t) in place of p, also gives

ln{−ln[1 − F(t)]} = β ln(t/η).

Plotted against ln(t/t₀), the left side is a straight line of slope β that passes through zero at t = η.

Step 4. Hazard.

The hazard is defined as the conditional probability of failure per unit time in a short interval after t, given survival to t:

h(t) = lim P(t < T ≤ t + Δ | T > t)/Δ, as Δ → 0 from above.

By the definition of conditional probability,

P(t < T ≤ t + Δ | T > t)/Δ = [F(t + Δ) − F(t)]/{Δ[1 − F(t)]}.

For t > 0 the function F is differentiable, so the limit is h(t) = f(t)/R(t), where f = dF/dt is the probability density. The chain rule applied to (1) gives

f(t) = (β/η)(t/η)^(β−1) exp[−(t/η)^β].

Division by R(t) = exp[−(t/η)^β] removes the exponential and proves (6).

The direction in which the hazard changes follows from its derivative,

dh/dt = [β(β − 1)/η²](t/η)^(β−2).

All factors except β − 1 are positive. The hazard therefore falls for β < 1, is constant for β = 1 and rises for β > 1.

For β < 1 the hazard grows without bound as t → 0. Its integral nevertheless stays finite:

∫₀^t h(t′) dt′ = (t/η)^β = −ln R(t).

The integral tends to zero as t → 0, so no finite fraction of the units fails at t = 0.

Step 5. Mean and standard deviation of the logarithm.

Dividing (11) by t₀ and taking the logarithm gives

ln(T/t₀) = ln(η/t₀) + (1/β) ln U. (12)

The first term on the right is a constant. What remains is to find the mean and the variance of ln U. Consider the moment generating function of ln U,

M(s) = E[e^(s ln U)] = E[U^s] = ∫₀^∞ u^s e^(−u) du = Γ(1 + s), s > −1.

It is finite in an open interval around s = 0. Under this condition all moments of ln U exist and are the derivatives of M at s = 0. Let K(s) = ln M(s). Since M(0) = Γ(1) = 1,

K′(0) = M′(0)/M(0) = E[ln U],

K″(0) = M″(0)/M(0) − [M′(0)/M(0)]² = E[(ln U)²] − E[ln U]² = Var(ln U).

The derivatives of K follow from the Weierstrass product for the gamma function, which for s > −1 reads in logarithmic form

ln Γ(1 + s) = −γs + Σ [s/n − ln(1 + s/n)], n = 1, 2, 3, …

Differentiating term by term once and twice gives

K′(s) = −γ + Σ [1/n − 1/(n + s)],

K″(s) = Σ 1/(n + s)².

This is justified for |s| ≤ 1/2. There the terms of the first derived series equal s/[n(n + s)] and are at most (1/2)/[n(n − 1/2)] in magnitude, while those of the second are at most 1/(n − 1/2)². Both bounds have finite sums, so both derived series converge uniformly.

At s = 0 every term of the sum in K′ vanishes, and Euler's sum Σ 1/n² = π²/6 supplies K″:

E[ln U] = −γ, Var(ln U) = π²/6.

Taking the expectation of (12) gives (7). Taking its variance removes the constant and multiplies Var(ln U) by 1/β²:

Var[ln(T/t₀)] = π²/(6β²).

The positive square root is (8). The choice of t₀ shifts the mean of the logarithm but leaves its standard deviation unchanged. An increase of ln(T/t₀) by one standard deviation multiplies the lifetime by exp[π/(β√6)], a factor that does not depend on η.

Step 6. Share of the mean.

The condition T > t is equivalent to U > (t/η)^β. With (11), the contribution of these lifetimes to the mean is

E[T; T > t] = η ∫ u^(1/β) e^(−u) du, taken from u = (t/η)^β to ∞.

By the definition of the incomplete gamma function this equals η Γ(1 + 1/β, (t/η)^β). Division by (3) proves (9).

Step 7. Screening.

A unit that has survived t_s survives a further time t with the conditional probability

P(T > t_s + t | T > t_s) = R(t_s + t)/R(t_s) = exp{(t_s/η)^β − [(t_s + t)/η]^β}.

Subtraction from 1 proves (10).

To compare this with fresh units, let t_s and t be positive and put a = t_s/(t_s + t), so that 0 < a < 1. For β < 1 a number between 0 and 1 is increased when it is raised to the power β. Hence

a^β + (1 − a)^β > a + (1 − a) = 1.

Multiplication by [(t_s + t)/η]^β gives

(t_s/η)^β + (t/η)^β > [(t_s + t)/η]^β,

and therefore

[(t_s + t)/η]^β − (t_s/η)^β < (t/η)^β.

The left side is the exponent, with its sign reversed, in the conditional survival probability. The right side is the corresponding quantity for fresh units. The screened units thus have the larger probability of survival, which proves the last part of the statement.

The screen does not reduce the total number of failures counted from the first moment of stress. The fraction lost in the screen and the following service together is F(t_s + t), which exceeds F(t) because F is increasing. The benefit is that some failures occur before service begins.

NUMERICAL ILLUSTRATION: EXTRINSIC OXIDE FAILURES

Consider a model population of gate-oxide capacitors, each containing a defect that can start a breakdown. Failures of this kind are called extrinsic here. Their lifetimes at constant voltage and temperature follow (1) with β = 0.4 and an assumed scale η = 10⁸ s. All times and rates below are results of this model.

Since 1/β = 5/2, the required gamma functions are

Γ(1 + 1/β) = Γ(7/2) = (5/2)(3/2)(1/2)√π = 3.32,

Γ(1 + 2/β) = Γ(6) = 5! = 120.

Equations (3) and (4) then give

mean: E[T] = 3.32 × 10⁸ s,

standard deviation: SD(T) = 1.04 × 10⁹ s.

The standard deviation exceeds the mean. Equations (5) and (6) give these quantiles and the hazards at the same times:

p = 0.001: t_p = 3.17 s, h(t_p) = 1.26 × 10⁻⁴ s⁻¹

p = 0.01: t_p = 1010 s, h(t_p) = 3.97 × 10⁻⁶ s⁻¹

p = 0.1: t_p = 3.60 × 10⁵ s, h(t_p) = 1.17 × 10⁻⁷ s⁻¹

p = 0.5: t_p = 4.00 × 10⁷ s, h(t_p) = 6.93 × 10⁻⁹ s⁻¹

The hazard falls from each line to the next, as β < 1 requires. The last line contains the median, which is smaller than the mean. The first two times differ by a factor of 320, and the limiting factor 10^(1/β) is 316.

A fraction of 19.9 percent of the capacitors lives longer than the mean. By (9), these capacitors contribute 86.3 percent of the mean. The mean lifetime is thus set mostly by a minority of long-lived units.

From (8), the standard deviation of ln(T/t₀) is 3.21. One standard deviation on the logarithmic scale corresponds to a factor of 24.7 in lifetime.

Finally, let the capacitors be screened for t_s = 10⁵ s at the service stress and let the survivors serve for t = 10⁶ s. The screen removes 6.11 percent of the population. By (10), 9.66 percent of the survivors fail in service, compared with 14.7 percent of unscreened capacitors in the same service time.